# Real and imaginary level shifts in CASPT2: a two-state intruder model: verification in Python

```python
"""Intruder pole in CASPT2 and real/imaginary level shifts (atomic units).
Tests: E2 from finite differences of diagonalisation; E3 from the
Rayleigh-Schroedinger recursion, whose high-order terms also confirm the
closed-form convergence radius; closed forms against the Hylleraas
functional (symbolic, numeric); back-correction as a third-order term; matrix
identities; extremum by optimisation; shifted MP2 of BF3 (empty active space)."""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.optimize import minimize_scalar
from pyscf import gto, scf, mp, lib

lib.num_threads(1)
V, delta, eps = 0.01, 0.30, 0.20      # chosen: coupling, true gap, shift (Eh)

def ref_root(M):
    """Eigenvalue whose vector has the largest reference component."""
    e, c = np.linalg.eigh(M)
    return e[np.argmax(abs(c[0]))]

def rs_series(h0, W, nmax):
    """Rayleigh-Schroedinger energies, intermediate normalisation."""
    R = np.zeros(len(h0)); R[1:] = 1.0 / (h0[0] - h0[1:])
    psi = np.zeros((nmax + 1, len(h0))); psi[0, 0] = 1.0
    E = np.zeros(nmax + 1); E[0] = h0[0]
    for n in range(1, nmax + 1):
        E[n] = W[0] @ psi[n - 1]
        psi[n] = R * (W @ psi[n - 1] - E[1:n + 1] @ psi[n - 1::-1][:n])
    return E

radius = lambda D: abs(D) / np.hypot(delta - D, 2 * V)
hyl = lambda t, D: 2 * V * t + D * t * t
t_re = lambda D: -V / (D + eps)
t_im = lambda D: (-V / (D + 1j * eps)).real
E_re = lambda D: -V**2 * (D + 2 * eps) / (D + eps)**2
E_im = lambda D: -V**2 * D * (D**2 + 2 * eps**2) / (D**2 + eps**2)**2

# 1. E2 = (1/2) d2E/dz2 on both sides of the pole (difference error ~1e-5)
for D in (0.3, 0.1, 0.01, -0.01, -0.1):
    Hz = lambda z: np.array([[0, z * V], [z * V, D + z * (delta - D)]])
    h = 3e-3 * radius(D)
    assert abs((ref_root(Hz(h)) + ref_root(Hz(-h))) / (2 * h * h) * D / V**2 + 1) < 1e-4
exact = ref_root(np.array([[0, V], [V, delta]]))
assert abs(exact - (delta / 2 - np.sqrt(delta**2 / 4 + V**2))) < 1e-14

# 2. series with nonzero E0, E1: E3, convergence, radius
E0, Eref = -1.0, -1.2
H = np.array([[Eref, V], [V, Eref + delta]])
h0 = np.array([E0, E0 + 0.25]); E = rs_series(h0, H - np.diag(h0), 40)
assert abs(E.sum() - Eref - exact) < 1e-13
assert abs(E[3] - (delta - 0.25) * V**2 / 0.25**2) < 1e-15
h0 = np.array([E0, E0 + 0.10])
E = rs_series(h0, radius(0.10) * (H - np.diag(h0)), 470)   # E_n r^n
env = abs(E) * np.arange(471)**1.5      # flat envelope iff r is the radius
assert 0.8 < env[400:470].max() / env[200:270].max() < 1.25   # r to ~0.1 %
zs = -0.10 / (delta - 0.10 + 2j * V)
ev = np.linalg.eigvals(np.array([[0, zs * V], [zs * V, 0.10 + zs * (delta - 0.10)]]))
assert abs(ev[0] - ev[1]) < 1e-7        # defective root: sqrt(machine eps)

# 3. symbolic closed forms from the Hylleraas functional
d, v = sp.symbols('d v', real=True); e = sp.symbols('e', positive=True)
tr = -v / (d + e); ti = -v * (1 / (d + sp.I * e)).as_real_imag()[0]
Jr, Ji, E2s = 2 * v * tr + d * tr**2, 2 * v * ti + d * ti**2, -v**2 / d
assert sp.simplify(Jr - E2s * (1 - (e / (d + e))**2)) == 0
assert sp.simplify(Ji - E2s * (1 - (e**2 / (d**2 + e**2))**2)) == 0
assert sp.simplify(sp.cancel((Jr - E2s) / e**2).subs(e, 0) - v**2 / d**3) == 0
assert sp.simplify(sp.cancel((Ji - E2s) / e**4).subs(e, 0) - v**2 / d**5) == 0
assert sp.simplify(sp.cancel(Jr * (d + e)**2).subs(d, -e) + e * v**2) == 0

# 4. back-correction = the shift's part of the third order (the term with
#    delta - D is left out); iteration with the shift alone
for D in (0.3, 0.1, 0.02, -0.02, -0.15, -0.5):
    for s, closed, t in ((eps, E_re, t_re), (eps**2 / D, E_im, t_im)):
        E = rs_series(np.array([0, D + s]), np.array([[0, V], [V, -s]]), 3)
        assert abs(E[2] + E[3] - closed(D)) < 1e-14
        assert abs(hyl(t(D), D) - closed(D)) < 1e-14
        tn, q = 0.0, s / (D + s)
        for n in range(1, 7):
            tn = -(V - s * tn) / (D + s)
            assert abs(V * tn + V**2 / D * (1 - q**n)) < 1e-12

# 5. extremum and bounds of the imaginary shift
xstar = np.sqrt((np.sqrt(17) - 3) / 2)
cmax = xstar * (xstar**2 + 2) / (xstar**2 + 1)**2
opt = minimize_scalar(lambda D: hyl(t_im(D), D), bounds=(0, 3 * eps),
                      method='bounded', options={'xatol': 1e-11})
assert abs(opt.x / eps - xstar) < 1e-5 and abs(opt.fun + cmax * V**2 / eps) < 1e-13
grid = np.linspace(-5, 5, 100001)
assert abs(hyl(t_im(grid), grid)).max() <= cmax * V**2 / eps * (1 + 1e-12)
wmin = 1 / (1 + V**2 / (4 * eps**2))
assert abs((1 / (1 + t_im(grid)**2)).min() - wmin) < 1e-10

# 6. indefinite non-diagonal A
rng = np.random.default_rng(1)
Dg = np.array([-0.15, 0.03, 0.4, 0.9, 1.5, 2.2]); M = rng.normal(size=(6, 6))
off = 0.01 * (M + M.T); np.fill_diagonal(off, 0)
A = np.diag(Dg) + off; vv = 0.02 * rng.normal(size=6); Ai = np.linalg.inv(A)
for S in (eps * np.eye(6), eps**2 * Ai, np.diag(eps**2 / Dg)):
    t = np.linalg.solve(A + S, -vv); J = 2 * vv @ t + t @ A @ t
    assert abs(J - (vv @ t - t @ S @ t)) < 1e-13
    assert abs(J + vv @ Ai @ vv - t @ S @ Ai @ S @ t) < 1e-13
lam, U = np.linalg.eigh(A); wk = (U.T @ vv)**2 / V**2
t = np.linalg.solve(A + 1j * eps * np.eye(6), -vv.astype(complex)).real
assert abs(2 * vv @ t + t @ A @ t - wk @ E_im(lam)) < 1e-13
t = np.linalg.solve(A + eps * np.eye(6), -vv)
assert abs(vv @ t - eps * t @ t - wk @ E_re(lam)) < 1e-13
assert abs(np.linalg.eigvalsh(A + np.diag(eps**2 / Dg))).min() >= 2 * eps - np.linalg.norm(off, 2)

ev_per_eh = physical_constants['Hartree energy in eV'][0]
print(f"1 Eh = {ev_per_eh:.4f} eV; eps = {eps*ev_per_eh:.3f} eV")
print(f"model inputs: V = {V} Eh, delta = {delta} Eh, eps = {eps} Eh")
print(f"exact lowering = {1e3*exact:.5f} mEh; -V^2/delta = {-1e3*V**2/delta:.5f} mEh")
print("Delta/Eh  E2  w  real~  real  imag~  imag  (mEh, w unitless; ~ uncorrected)")
for D in (0.30, 0.10, 0.02, 0.001, 0.0, -0.001, -0.02, -0.15, -0.19):
    e2 = f"{-1e3*V**2/D:9.4f}" if D else "     pole"
    print(f"{D:6.3f} {e2} {D*D/(D*D+V*V):.4f} {1e3*V*t_re(D):8.4f} {1e3*E_re(D):9.4f}"
          f" {1e3*V*t_im(D)+0.0:8.4f} {1e3*E_im(D)+0.0:8.4f}")
for D in (0.30, 0.25, 0.10, 0.02):
    print(f"Delta = {D} Eh: radius |z*| = {radius(D):.4f}, E3 = {1e3*(delta-D)*V**2/D**2:.4f} mEh")
D = 0.10
for name, s, t, f in (("real", eps, t_re, E_re), ("imag", eps**2 / D, t_im, E_im)):
    print(f"Delta = 0.1 Eh {name}: s = {s:.3f} Eh, q = {s/(D+s):.4f}, t = {t(D):.5f}")
    print(f"  back-corr = {-1e3*s*t(D)**2:.4f} mEh, residual vs E2 = {1e3*(f(D)+V**2/D):.4f} mEh")
print(f"Delta = 0 error vs exact: real {1e3*(E_re(0)-exact):.4f}, imag {1e3*(E_im(0)-exact):.4f} mEh")
print(f"imag extremum: Delta/eps = {xstar:.5f}, c = {cmax:.5f}, |E|max = {1e3*cmax*V**2/eps:.5f} mEh")
print(f"imag minimum reference weight = {wmin:.6f}")

# 7. BF3: empty active space, CASPT2 = MP2
r = 1.31
atoms = [("B", (0, 0, 0))] + [("F", (r * np.cos(a), r * np.sin(a), 0))
                              for a in 2 * np.pi * np.arange(3) / 3]
mol = gto.M(atom=atoms, basis="6-31g", verbose=0)
mf = scf.RHF(mol); mf.chkfile = None; mf.conv_tol = 1e-11; mf.kernel()
assert mf.converged
no = mol.nelectron // 2
Co, Cv, eo, evr = mf.mo_coeff[:, :no], mf.mo_coeff[:, no:], mf.mo_energy[:no], mf.mo_energy[no:]
K = np.einsum('pqrs,pi,qa,rj,sb->ijab', mol.intor('int2e'), Co, Cv, Co, Cv, optimize=True)
Dn = evr[None, None, :, None] + evr[None, None, None, :] - eo[:, None, None, None] - eo[None, :, None, None]
til = lambda x: 2 * x - x.transpose(0, 1, 3, 2)     # closed-shell metric

def shifted(kind, ep):
    """Uncorrected energy, Hylleraas energy and squared norm of the first-order function."""
    t = -K / (Dn + ep) if kind == "real" else (-K / (Dn + 1j * ep)).real
    return np.sum(K * til(t)), np.sum((2 * K + Dn * t) * til(t)), np.sum(t * til(t))

_, E2, N0 = shifted("real", 0.0)
assert abs(E2 - mp.MP2(mf).kernel()[0]) < 1e-7
Dmin = Dn.min(); terms = K * til(K) / Dn
print(f"BF3 r(BF) = {r} Angstrom, 6-31G: E(RHF) = {mf.e_tot:.6f} Eh, E2 = {1e3*E2:.4f} mEh")
print(f"BF3 Delta_min = {Dmin:.4f} Eh, unshifted w = {1/(1+N0):.5f}, eps = {eps} Eh")
for kind, qf, order, e1 in (("real", lambda x: eps / (x + eps), 2, 0.01),
                            ("imag", lambda x: eps**2 / (x**2 + eps**2), 4, 0.02)):
    Eu, J, N = shifted(kind, eps)
    assert abs(J - E2 - np.sum(terms * qf(Dn)**2)) < 1e-12
    bound = abs(E2) * qf(Dmin)**2
    assert 0 < J - E2 < bound
    if kind == "real":
        assert abs(J - (Eu - eps * N)) < 1e-12
    slope = np.log2((shifted(kind, 2 * e1)[1] - E2) / (shifted(kind, e1)[1] - E2))
    assert abs(slope - order) < 0.05    # relative next-order term: ~ 2 eps/Delta (real), 2 (eps/Delta)^2 (imag)
    print(f"BF3 {kind}: uncorrected {1e3*Eu:.4f} mEh, corrected {1e3*J:.4f} mEh, w = {1/(1+N):.5f}")
    print(f"BF3 {kind}: error uncorr {1e3*(Eu-E2):.4f} mEh, residual {1e3*(J-E2):.5f} mEh")
    print(f"BF3 {kind}: bound {1e3*bound:.4f} mEh, order (eps {e1}, {2*e1} Eh) = {slope:.3f}")
print("ALL CHECKS PASSED")
```

Output:

```
1 Eh = 27.2114 eV; eps = 5.442 eV
model inputs: V = 0.01 Eh, delta = 0.3 Eh, eps = 0.2 Eh
exact lowering = -0.33296 mEh; -V^2/delta = -0.33333 mEh
Delta/Eh  E2  w  real~  real  imag~  imag  (mEh, w unitless; ~ uncorrected)
 0.300   -0.3333 0.9989  -0.2000   -0.2800  -0.2308  -0.3018
 0.100   -1.0000 0.9901  -0.3333   -0.5556  -0.2000  -0.3600
 0.020   -5.0000 0.8000  -0.4545   -0.8678  -0.0495  -0.0985
 0.001 -100.0000 0.0099  -0.4975   -0.9925  -0.0025  -0.0050
 0.000      pole 0.0000  -0.5000   -1.0000   0.0000   0.0000
-0.001  100.0000 0.0099  -0.5025   -1.0076   0.0025   0.0050
-0.020    5.0000 0.8000  -0.5556   -1.1728   0.0495   0.0985
-0.150    0.6667 0.9956  -2.0000  -10.0000   0.2400   0.3936
-0.190    0.5263 0.9972 -10.0000 -210.0000   0.2497   0.3809
Delta = 0.3 Eh: radius |z*| = 15.0000, E3 = 0.0000 mEh
Delta = 0.25 Eh: radius |z*| = 4.6424, E3 = 0.0800 mEh
Delta = 0.1 Eh: radius |z*| = 0.4975, E3 = 2.0000 mEh
Delta = 0.02 Eh: radius |z*| = 0.0712, E3 = 70.0000 mEh
Delta = 0.1 Eh real: s = 0.200 Eh, q = 0.6667, t = -0.03333
  back-corr = -0.2222 mEh, residual vs E2 = 0.4444 mEh
Delta = 0.1 Eh imag: s = 0.400 Eh, q = 0.8000, t = -0.02000
  back-corr = -0.1600 mEh, residual vs E2 = 0.6400 mEh
Delta = 0 error vs exact: real -0.6670, imag 0.3330 mEh
imag extremum: Delta/eps = 0.74937, c = 0.78720, |E|max = 0.39360 mEh
imag minimum reference weight = 0.999375
BF3 r(BF) = 1.31 Angstrom, 6-31G: E(RHF) = -323.083827 Eh, E2 = -420.4101 mEh
BF3 Delta_min = 1.6729 Eh, unshifted w = 0.90444, eps = 0.2 Eh
BF3 real: uncorrected -400.3940 mEh, corrected -419.3597 mEh, w = 0.91338
BF3 real: error uncorr 20.0162 mEh, residual 1.05047 mEh
BF3 real: bound 4.7938 mEh, order (eps 0.01, 0.02 Eh) = 1.991
BF3 imag: uncorrected -419.2300 mEh, corrected -420.4049 mEh, w = 0.90504
BF3 imag: error uncorr 1.1801 mEh, residual 0.00520 mEh
BF3 imag: bound 0.0835 mEh, order (eps 0.02, 0.04 Eh) = 3.999
ALL CHECKS PASSED
```
